# Why the cohesive energy of the 3d metals dips at manganese

**Q:** A half-filled d band should give the strongest d bonding, because the bonding states are full and the antibonding states are empty. Manganese sits close to half filling, yet it is more weakly bound than chromium or iron. Is there something wrong with its bonding?

**A:** Cohesive energy is a difference between two systems, so I would first separate them. Let $N$ be the number of valence electrons, 7 for Mn. I assume that each atom in the metal carries $n=N-1$ d electrons and one s-like electron, with no preferred spin or orbital orientation. Let $E_{\rm av}$ be the energy of a free atom in that same condition: configuration $d^{N-1}s$, averaged over all its spin and orbital states. Counting energies per atom,

$$E_{\rm metal}=E_{\rm av}-E_{\rm bond}-E_{sp},$$

where $E_{\rm bond}$ is the energy gained by forming the d band and $E_{sp}$ that gained by the s and p electrons. In a band the number of d electrons on a site fluctuates, which costs Coulomb energy. I leave that cost out here and estimate it when comparing with experiment. With cohesive energy positive for a bound metal,

$$E_{\rm coh}=E_{\rm atom}-E_{\rm metal}=E_{\rm bond}+E_{sp}-P,\qquad P=E_{\rm av}-E_{\rm atom}.$$

$P$ is the price of preparing the real free atom for the metal. A dip can come from the bonding or from this price.

**Q:** Can the bonding term produce it?

**A:** Not in a nonmagnetic band whose shape stays the same along the series. Measure energy $\varepsilon$ from the band centre and let $D$ be the density of states for both spins. Then

$$n=\int^{E_F}D\,d\varepsilon,\qquad E_{\rm bond}=-\int^{E_F}\varepsilon D\,d\varepsilon .$$

One more electron enters at the Fermi energy $E_F$, so $dE_{\rm bond}/dn=-E_F$. Since $dn/dE_F=D(E_F)$,

$$\frac{d^2E_{\rm bond}}{dn^2}=-\frac1{D(E_F)}<0 .$$

At fixed width the curve is concave and has no interior minimum. For a rectangular band of width $W$, $D=10/W$ and $E_F=W(n/10-1/2)$. Therefore

$$E_{\rm bond}=-\frac5W\left(E_F^2-\frac{W^2}{4}\right)=-5W\left(\frac{n^2}{100}-\frac n{10}\right)=\frac{W\,n(10-n)}{20}.$$

**Q:** But the width changes from metal to metal.

**A:** Write $E_{\rm bond}=Wf(n)$, with $f$ positive and concave, and let $W$ be positive and linear in $n$. Then

$$(\ln E_{\rm bond})''=-\left(\frac{W'}{W}\right)^2+\frac{f''}{f}-\left(\frac{f'}{f}\right)^2<0 .$$

A function with a concave logarithm can have one maximum but no interior minimum. A steadily narrowing band therefore shifts the peak without cutting a dip into it.

**Q:** Then the free atom must be responsible. How much energy does its half-filled shell gain?

**A:** Count pairs of d electrons. Let $C_{ab}$ and $K_{ab}$ be the Coulomb and exchange integrals between d orbitals $a$ and $b$. Electrons of opposite spin may occupy any of the 25 orbital combinations, with mean energy

$$F_0=\frac1{25}\sum_{ab}C_{ab}.$$

Electrons of equal spin must occupy different orbitals, which leaves 20 ordered combinations. Because $C_{aa}=K_{aa}$, the forbidden terms cancel by themselves, and the mean energy is

$$\frac1{20}\sum_{ab}(C_{ab}-K_{ab})\equiv F_0-J .$$

This defines $J$, the mean energy by which a parallel pair is favoured.

Now take a random $d^n$ state. Once one electron is placed, nine spin-orbitals remain, and four of them have the same spin. A fraction $4/9$ of the $n(n-1)/2$ pairs is therefore parallel. If the high-spin atom has $N_\parallel$ parallel pairs, averaging over spin costs

$$J\left[N_\parallel-\frac49\,\frac{n(n-1)}2\right].$$

For $d^5$ all ten pairs are parallel, and the cost is $(10-40/9)J=\tfrac{50}{9}J$. For $d^6$ the sixth electron has reversed spin and adds no parallel pair, so the cost is $(10-60/9)J=\tfrac{10}{3}J$. For $d^4$ it is $(6-24/9)J$, again $\tfrac{10}{3}J$. The loss has its maximum at the half-filled shell.

**Q:** Chromium also has five 3d electrons in the free atom. Why is the minimum not there?

**A:** That objection is right: a half-filled shell alone does not single out Mn. The atoms are Cr $3d^54s^1$ and Mn $3d^54s^2$. Chromium already has the configuration assumed for the metal. Manganese must also move an s electron into the d shell, where it has to enter with reversed spin.

There is a smaller exchange term between 4s and 3d. Let $K$ be the exchange integral between the 4s orbital and one 3d orbital. In the high-spin atom the single s electron is parallel to five d electrons; in the average it is parallel to $n/2$. The extra loss is $(5-n/2)K$, or $\tfrac52K$ for $d^5s$ and $2K$ for $d^6s$.

I computed the atoms in nonrelativistic Hartree-Fock theory, with orbitals optimised for the high-spin configuration and kept for the average. For Cr, $J=0.968$ eV and $K=0.220$ eV, so

$$P_{\rm Cr}=\tfrac{50}{9}J+\tfrac52K=5.38+0.55=5.93\ {\rm eV}.$$

For Mn the promotion $d^5s^2\to d^6s^1$ costs 3.33 eV. In $d^6s^1$, $J=1.039$ eV and $K=0.213$ eV, giving

$$P_{\rm Mn}=3.33+\tfrac{10}{3}J+2K=3.33+3.46+0.43=7.22\ {\rm eV}.$$

**Q:** Nearly half of the manganese figure is promotion energy. Is it fair to call that exchange?

**A:** It can be separated. Let $L$ be the energy of a configuration's average above its ground term, and $\Delta_{\rm av}$ the promotion energy between the two averages. Since each ground term lies $L$ below its average, the actual promotion energy is

$$\Delta=\Delta_{\rm av}+L(d^5s^2)-L(d^6s).$$

Adding the loss $L(d^6s)$ that follows promotion gives

$$P_{\rm Mn}=\Delta+L(d^6s)=\Delta_{\rm av}+L(d^5s^2).$$

In the $d^5s^2$ atom $J=1.195$ eV and the s shell is closed, so $L=\tfrac{50}{9}J=6.64$ eV. With $\Delta_{\rm av}=0.58$ eV the sum is again 7.22 eV. About nine tenths of the price is the stabilisation of the half-filled shell. It is usually called exchange, but with the usual real d orbitals only $\tfrac57$ of $J$ comes from exchange integrals between different orbitals. The other $\tfrac27$ is Coulomb repulsion avoided because parallel electrons never share an orbital. This split depends on the choice of orbitals; $J$ itself does not.

The neighbours support this reading. For Cr, Mn and Fe the promotion energies between ground terms are $-1.27$, 3.33 and 1.80 eV, a sharp spike at Mn. Between averages they are 0.97, 0.58 and 0.36 eV, a gentle decline.

The comparison also shows why Mn pays more than Cr although both lose $\tfrac{50}{9}J$. The larger $J$ of the Mn atom accounts for $6.64-5.38=1.26$ eV, while $\Delta_{\rm av}$ and the s-d term of Cr nearly cancel.

**Q:** Does this price outweigh the bonding?

**A:** In a simple model it does. I took rough bandwidths falling from 7 eV at V to 5 eV at Co, and the same round $E_{sp}=1.5$ eV for every metal. For V and Co the free-atom ground terms also include orbital splitting, found by diagonalising the Coulomb interaction within the d shell. All energies below are in eV per atom.

| Metal | $n$ | $W$ | $E_{\rm bond}$ | $P$ | $E_{\rm coh}$ | Control |
|---|---|---|---|---|---|---|
| V | 4 | 7.0 | 8.40 | 3.48 | 6.42 | 8.63 |
| Cr | 5 | 6.5 | 8.12 | 5.93 | 3.70 | 8.65 |
| Mn | 6 | 6.0 | 7.20 | 7.22 | 1.48 | 8.12 |
| Fe | 7 | 5.5 | 5.78 | 4.54 | 2.73 | 6.92 |
| Co | 8 | 5.0 | 4.00 | 3.01 | 2.49 | 5.39 |

For Mn, $E_{\rm bond}=6.0\times6\times4/20=7.20$ eV, and $7.20+1.50-7.22=1.48$ eV.

In the last column each free atom is replaced by its lower-lying configuration average, with $W$, $E_{\rm bond}$ and $E_{sp}$ held fixed. The dip at Mn disappears. This isolates the cause within the model: the bonding is the same in both columns, and the atomic reference differs.

The step from Mn to Fe is the telling one. Bonding falls by 1.42 eV, but the price falls by 2.68 eV, so cohesion rises. If all widths were multiplied by a common factor $\lambda$, the rise would survive while $1.42\lambda<2.68$, or $\lambda<1.9$. With $P$ held at these values, much broader bands would let the bonding win and remove the dip. This is a statement about the model; real 4d and 5d metals have their own atomic prices.

**Q:** Real bands are not rectangular, and a metal need not have a whole number of d electrons. Do those choices decide the answer?

**A:** I repeated the calculation with a tight-binding d band on a bcc lattice. It has first and second neighbours, $\sigma:\pi:\delta$ hopping in the ratio $-6:4:-1$, and hopping that falls as the inverse fifth power of distance. Its root-mean-square width was matched to the rectangular band. Cr, Mn and Fe then have $E_{\rm coh}=3.87$, 1.07 and 2.11 eV, with changes of about 0.02 eV when the k mesh is varied. The dip remains, and the control again removes it. The common width factor at which the dip vanishes is now about 1.6 instead of 1.9.

For the d count, consider the opposite extreme for Mn alone: a metal site that keeps $d^5s^2$. No promotion is needed, so $P=6.64$ eV, while $E_{\rm bond}=6.0\times25/20=7.50$ eV. With $E_{sp}$ unchanged, $E_{\rm coh}=2.36$ eV, still below Cr and Fe in the table. The margin below Fe is then only about 0.4 eV.

If instead every metal keeps $d^{N-2}s^2$ sites, the dip stays with either band; in the bcc band Cr, Mn and Fe have 4.9, 2.5 and 3.6 eV. It is lost when the bcc band is combined with $d^5s^2$ sites for Mn alone, Fe keeping $d^7s$: Mn then has 2.5 eV and Fe 2.1 eV. If the Fe promotion energy is also replaced by its rough measured value of 1 eV, Fe rises to 2.9 eV and Mn is again lower. The dip below Fe therefore depends on these details more than the dip below Cr does.

**Q:** How do these numbers compare with the metals I can measure?

**A:** Measured cohesive energies are roughly 5 eV for V, 3 eV for Mn and 4 eV for Cr, Fe and Co. The model has the minimum in the right place, but it binds V too strongly and Mn, Fe and Co too weakly, each by more than 1 eV. The bandwidths are of realistic size; the common $E_{sp}$ is a convenience.

The neglected Coulomb cost of a fluctuating d count is large. For electrons that move independently it is $n(10-n)(F_0/20-J/45)$. With a screened $F_0$ of 2 eV this gives about 2.0, 1.8 and 1.6 eV for Cr, Mn and Fe. The cost varies smoothly, so the dip remains, but subtracting it in full would leave Mn unbound by about 0.4 eV. In the real metal, correlated motion of the electrons reduces the cost. The model therefore explains the trend and does not predict absolute cohesive energies. One identifiable error lies in the atomic promotion energies, since Hartree-Fock theory omits electron correlation. The measured ones are roughly 2 eV for Mn and 1 eV for Fe, against 3.33 and 1.80 eV here. Substituting these rough values and changing nothing else gives 2.8 eV for Mn and 3.5 eV for Fe, with Cr still at 3.7 eV. The dip becomes shallower but survives.

Two other atomic corrections are smaller. Letting the orbitals relax in the averaged $d^6s$ state lowers $P_{\rm Mn}$ by 0.03 eV. A one-electron estimate of scalar relativity raises the promotion energy by about 0.2 eV.

**Q:** Manganese metal is magnetic. Doesn't it keep some of the exchange energy you say it loses?

**A:** It can, and the model so far has left this out. Give every site the same spin moment $m=n_\uparrow-n_\downarrow$. Each spin has a five-state band with bonding energy $Wn_\sigma(5-n_\sigma)/10$. Using $n_\uparrow^2+n_\downarrow^2=(n^2+m^2)/2$, the sum is

$$E_{\rm bond}=\frac{W}{20}\left[n(10-n)-m^2\right],$$

so the moment costs $Wm^2/20$.

In mean field each orbital of spin $\sigma$ has occupation $n_\sigma/5$. There are then $10(n_\sigma/5)^2=\tfrac25n_\sigma^2$ parallel pairs for each spin and $n_\uparrow n_\downarrow$ antiparallel pairs. The interaction energy is

$$F_0n_\uparrow n_\downarrow+\tfrac25(F_0-J)(n_\uparrow^2+n_\downarrow^2).$$

With $n_\uparrow n_\downarrow=(n^2-m^2)/4$, the part depending on $m$ is

$$\left(-\frac{F_0}{4}+\frac{F_0-J}{5}\right)m^2=-\left(\frac{F_0}{20}+\frac J5\right)m^2 .$$

Take $m=2$, $W=6$ eV, the atomic $J=1.039$ eV and a round screened $F_0=2$ eV. The cost is 1.20 eV and the gain is $0.83+0.40=1.23$ eV. For the rectangular band they nearly balance. In the bcc band the same moment costs only about 0.8 eV and is favoured, so the answer depends on the band shape. If each metal in the table takes its best moment in this estimate, with its own $J$ and the same $F_0$, Mn remains the most weakly bound with either band. The $F_0$ part of the gain only returns some of the fluctuation cost that the table left out; subtracting that cost as well leaves Mn lowest. The best moments are the saturated values 4, 3 and 2 for Mn, Fe and Co, larger than the measured 2.2 for Fe and 1.7 for Co, so the estimate overstates the magnetic gain. The estimate treats parallel moments on all sites; the antiferromagnetic order of real Mn, and the ferromagnetism of Fe and Co, need a magnetic band calculation. Such a calculation is also needed for a quantitative depth of the dip.
